# Why off-axis steps copy 6H-SiC stacking and wide terraces lose it: test program

```python
"""Why steps copy the 6H stacking of SiC and terrace nuclei need not.

Result under test: a fully bonded SiC bilayer has one orientation throughout,
so a step edge fixes the stacking of the material attached to it. A terrace
nucleus is free to choose between two orientations, by small stacking energies.
Terrace nucleation is governed by the peak adatom supersaturation
    S - 1 = F L^2 / (8 D n_e)
and by the steady nucleation rate per site
    I = (beta_1/2) sqrt(ln S/pi) exp(-eps^2/(4 ln S)).
This rate ignores the depletion of adatoms around a cluster, and so do all
printed nucleus numbers M and threshold miscuts. Depletion lowers M at 0.2 deg
from 3.8 to about 0.5 and the threshold from 0.215 to about 0.19 deg, so the
0.2 deg wafer is a marginal case.
Symbols: L terrace width, F deposited bilayers per second, D diffusivity,
n_e equilibrium adatom number per site, eps edge energy of one pair / kT,
beta_1 attachment rate to one pair, J1..J3 stacking couplings per Si-C pair.
Stacking spin +1 means A->B->C->A, -1 the reverse; 6H is +++---.
Units inside the program: nm, s, eV, K.
"""
import numpy as np
import mpmath as mp
from scipy.constants import k as k_joule, e as charge
from scipy.optimize import brentq
from scipy.special import logsumexp

# Rough lattice data and round model parameters
a, h = 0.308, 0.252
temperature = 1773.0
kT = k_joule * temperature / charge
rate_um_h = 2.5
F = rate_um_h * 1000 / 3600 / h
D = 1.0e8
gamma = 2.0
J = np.array([5.0, -3.0, -0.5]) * 1e-3
film_um = 10.0
missing_bond_cost = 1.0
site_area = np.sqrt(3) / 2 * a**2

# --- Vertical registry: compare distances for the two new Si positions
def distances_below(new_label):
    offset = np.array([a / 2, a / (2 * np.sqrt(3))])
    new = np.append(new_label * offset, 5 * h / 4)
    found = []
    for label, z in ((0, 0.0), (1, h / 4), (1, h)):
        for i in range(-4, 5):
            for j in range(-4, 5):
                xy = label * offset + np.array([(i + j / 2) * a, j * np.sqrt(3) / 2 * a])
                found.append(np.linalg.norm(new - np.append(xy, z)))
    return np.sort(found)

d_hex, d_cub = distances_below(0), distances_below(2)
first = np.flatnonzero(np.abs(d_hex - d_cub) > 1e-6)[0]
split_distance = min(d_hex[first], d_cub[first])
bond = d_hex[0]
assert first >= 3 and abs(split_distance - 5 * h / 4) < 1e-9
assert split_distance > 1.5 * bond

# --- Lateral template: enumerate all Si fillings of a periodic 3 x 3 C sheet
n = 3
up = lambda i, j: (i % n) * n + j % n
down = lambda i, j: n * n + (i % n) * n + j % n
configs = np.arange(2 ** (2 * n * n), dtype=np.int64)
bit = lambda index: (configs >> index) & 1
three_bonds = np.ones(configs.size, bool)
no_clash = np.ones(configs.size, bool)
for i in range(n):
    for j in range(n):
        around = (up(i, j), up(i - 1, j), up(i, j - 1),
                  down(i - 1, j), down(i, j - 1), down(i - 1, j - 1))
        three_bonds &= sum(bit(t) for t in around) == 3
        for t in (down(i, j), down(i - 1, j), down(i, j - 1)):
            no_clash &= (bit(up(i, j)) & bit(t)) == 0
perfect = three_bonds & no_clash
free_choices = int(perfect.sum())
seeded_choices = int((perfect & (bit(up(0, 0)) == 1)).sum())
assert free_choices == 2 and seeded_choices == 1
assert three_bonds.sum() > 2      # the exclusion of clashing Si is essential

# --- Missing bonds at straight boundaries, counted from coordinates
def bonds_by_row(strips):
    """strips: for each gap between C rows 'u', 'd' or '-' (empty)."""
    width, row = 6, np.sqrt(3) / 2 * a
    si = []
    for j, kind in enumerate(strips):
        for i in range(width):
            if kind == 'u':
                si.append(((i + 0.5 + j / 2) * a, j * row + row / 3))
            if kind == 'd':
                si.append(((i + 1 + j / 2) * a, j * row + 2 * row / 3))
    si = np.array(si)
    counts = []
    for j in range(1, len(strips)):
        dx = si[:, 0] - j / 2 * a
        dx -= width * a * np.round(dx / (width * a))
        r = np.hypot(dx, si[:, 1] - j * row)
        counts.append(int((np.abs(r - a / np.sqrt(3)) < 1e-6).sum()))
    return np.array(counts)

assert np.all(bonds_by_row('uuuuuu') == 3) and np.all(bonds_by_row('dddddd') == 3)
missing_one = int((3 - bonds_by_row('uuuddd')).sum())
assert bonds_by_row('ddduuu').max() == 4       # overcrowded boundary
missing_two = int((3 - bonds_by_row('ddd-uuu')).sum())
assert (missing_one, missing_two) == (1, 2)

# --- Width without an upstream template, counted on a staircase
columns_per_step, added = 4, 5
height = 20 - np.arange(80) // columns_per_step
untemplated = int((height + added > height[0]).sum())
assert untemplated == added * columns_per_step

# --- Stacking energies
def bulk_energy(spins, couplings):
    s = np.array(spins)
    return -sum(c * np.mean(s * np.roll(s, -m - 1)) for m, c in enumerate(couplings))

def stack_energy(spins, couplings=J):
    s = np.array(spins)
    return -sum(c * np.sum(s[:-m - 1] * s[m + 1:]) for m, c in enumerate(couplings))

six = [1, 1, 1, -1, -1, -1]
energy = {'3C': bulk_energy([1] * 6, J), '6H': bulk_energy(six, J),
          '4H': bulk_energy([1, 1, -1, -1], J), '2H': bulk_energy([1, -1], J)}
assert energy['6H'] == min(energy.values())
rng = np.random.default_rng(4)
for trial in rng.normal(size=(200, 3)):
    difference = bulk_energy(six, trial) - bulk_energy([1] * 6, trial)
    assert abs(difference - 2 / 3 * (trial @ np.array([1, 2, 3]))) < 1e-12
f_cubic = J.sum()
assert f_cubic > 0 and J @ np.array([1, 2, 3]) < 0

# Adding the cheapest layer each time ends in 3C from every 6H termination
for cut in range(6):
    stack = (six * 3)[:12 + cut]
    for _ in range(20):
        stack.append(min((1, -1), key=lambda s: stack_energy(stack + [s])))
    assert abs(sum(stack[-12:])) == 12

def copy_probabilities(pairs, couplings=J):
    result = []
    for cut in range(6):
        base = (six * 3)[:12 + cut]
        right = stack_energy(base + [six[cut]], couplings)
        wrong = stack_energy(base + [-six[cut]], couplings)
        result.append(1 / (1 + np.exp(pairs * (right - wrong) / kT)))
    return np.array(result)

fields = np.array([-J[0] - J[1] - J[2], J[0] - J[1] - J[2], J[0] + J[1] - J[2]])
formula_period = np.prod(1 / (1 + np.exp(-2 * 20 * fields / kT)))**2
assert abs(np.prod(copy_probabilities(20)) / formula_period - 1) < 1e-10
sizes = np.arange(1, 400)
period_copy = np.array([np.prod(copy_probabilities(m)) for m in sizes])
best = int(np.argmax(period_copy))
assert 0 < best < len(sizes) - 1

# Random stacking by terrace nuclei of 100 pairs: length of cubic runs
test_pairs = 100
plus = {}
for s3 in (1, -1):
    for s2 in (1, -1):
        for s1 in (1, -1):
            gap = stack_energy([s3, s2, s1, 1]) - stack_energy([s3, s2, s1, -1])
            plus[(s3, s2, s1)] = 1 / (1 + np.exp(test_pairs * gap / kT))
memory, run, runs = (1, 1, 1), 3, []
for u in rng.random(250000):
    s = 1 if u < plus[memory] else -1
    if s == memory[2]:
        run += 1
    else:
        runs.append(run)
        run = 1
    memory = (memory[1], memory[2], s)
runs = np.array(runs)
run_simulated = np.mean(runs[runs >= 3] - 3)
run_formula = np.exp(2 * f_cubic * test_pairs / kT)
assert abs(run_simulated / run_formula - 1) < 0.05
pairs_100_layers = kT * np.log(100) / (2 * f_cubic)

# --- Terrace diffusion by finite volumes (unit diffusivity and unit supply)
def terrace_solution(L, attach_length=0.0, desorb_length=np.inf, cells=401):
    dx = L / cells
    A = np.zeros((cells, cells))
    for i in range(cells - 1):
        A[i, i] += 1 / dx
        A[i + 1, i + 1] += 1 / dx
        A[i, i + 1] -= 1 / dx
        A[i + 1, i] -= 1 / dx
    end = 1 / (dx / 2 + attach_length)
    A[0, 0] += end
    A[-1, -1] += end
    A += np.eye(cells) * dx / desorb_length**2
    u = np.linalg.solve(A, np.full(cells, dx))
    return u[cells // 2], end * (u[0] + u[-1]) / L    # peak, growth per length

peak, _ = terrace_solution(50.0)
assert abs(peak / (50.0**2 / 8) - 1) < 1e-3
peak, _ = terrace_solution(50.0, attach_length=10.0)
assert abs(peak / (50.0**2 / 8 + 50.0 * 10.0 / 2) - 1) < 1e-3
peak, growth = terrace_solution(50.0, desorb_length=15.0)
assert abs(peak / growth / (15.0 * 50.0 / 2 * np.tanh(50.0 / 60.0)) - 1) < 1e-3

# --- Nucleation
def edge_number(g):
    return 2 * g * np.sqrt(np.pi * site_area) / kT

def attach_one(S, g):
    return 2 * np.sqrt(np.pi * site_area) / a * D / site_area * np.exp(-edge_number(g)) * S

def log_rate(S, g=gamma):
    l = np.log(S)
    return np.log(attach_one(S, g) / 2 * np.sqrt(l / np.pi)) - edge_number(g)**2 / (4 * l)

def cluster_flux(S, last):
    """Steady flux from the linear rate equations of all cluster sizes."""
    mp.mp.dps = 60
    eps, l = mp.mpf(edge_number(gamma)), mp.log(S)
    c = [mp.mpf(0)] + [mp.exp(m * l - eps * mp.sqrt(m)) for m in range(1, last + 1)]
    gain = [mp.mpf(0)] + [attach_one(S, gamma) * mp.sqrt(m) for m in range(1, last + 1)]
    loss = [mp.mpf(0)] * 2 + [gain[m - 1] * c[m - 1] / c[m] for m in range(2, last + 1)]
    size = last - 2
    A, b = mp.zeros(size), mp.zeros(size, 1)
    for r in range(size):
        m = r + 2
        A[r, r] = gain[m] + loss[m]
        if r > 0:
            A[r, r - 1] = -gain[m - 1]
        if r < size - 1:
            A[r, r + 1] = -loss[m + 1]
    b[0] = gain[1] * c[1]
    x = mp.lu_solve(A, b)
    return float(gain[last - 1] * x[size - 1])

def terrace_width(angle, bilayers=1):
    return bilayers * h / np.tan(np.radians(angle))

def excess(L, g=gamma):
    return F * L**2 / (8 * D * np.exp(-edge_number(g)))

def log_nuclei(L, g=gamma):
    """ln of nuclei on an L x L patch during one deposited bilayer."""
    t = (np.arange(4000) + 0.5) / 4000
    S = 1 + excess(L, g) * (1 - t**2)
    return np.log(L**2 / (F * site_area)) + logsumexp(log_rate(S, g)) - np.log(t.size)

def threshold_angle(g=gamma):
    return brentq(lambda q: log_nuclei(terrace_width(q), g), 0.03, 3.0)

angle_off, angle_on = 3.5, 0.2
L_off, L_on = terrace_width(angle_off), terrace_width(angle_on)
S_off, S_on = 1 + excess(L_off), 1 + excess(L_on)
for S, last in ((3.0, 90), (S_on, 40)):
    assert abs(cluster_flux(S, last) / np.exp(log_rate(S)) - 1) < 0.03
eps = edge_number(gamma)
critical = lambda S: (eps / (2 * np.log(S)))**2
barrier = lambda S: eps**2 / (4 * np.log(S))
log10M_off, M_on = log_nuclei(L_off) / np.log(10), np.exp(log_nuclei(L_on))
assert log10M_off < -6 and M_on > 1
N_on = critical(S_on)
p_on = copy_probabilities(N_on)
J_reversed = J.copy()
J_reversed[0] -= 2 * f_cubic          # makes the fields after +++ and -++ change sign
p_reversed = np.prod(copy_probabilities(N_on, J_reversed))

# --- Sizes of neglected effects
L_bunch = terrace_width(angle_off, 6)
M_bunch = np.exp(log_nuclei(L_bunch))
bunch_cm2 = M_bunch / L_bunch**2 * 1e14 * film_um * 1000 / h
attach = 10.0
S_slow = 1 + excess(L_off) * (1 + 4 * attach / L_off)
desorb = brentq(lambda q: 4 * q / L_on * np.tanh(L_on / (4 * q)) - 0.9, 1.0, 1e4)
rows = missing_bond_cost / (2 * f_cubic)

print(f"Input: a = {a} nm, bilayer height h = {h} nm, area per pair = {site_area:.4f} nm^2")
print(f"Input: T = {temperature:.0f} K, kT = {kT:.4f} eV, growth rate = {rate_um_h} um/h")
print(f"Input: D = {D:.1e} nm^2/s, step energy = {gamma} eV/nm")
print(f"Input: J1, J2, J3 = {J[0]*1e3:.1f}, {J[1]*1e3:.1f}, {J[2]*1e3:.1f} meV per pair")
print(f"Deposition F = {F:.3f} bilayers/s")
print(f"Shortest Si-C bond = {bond:.4f} nm; orientations first differ at {split_distance:.4f} nm")
print(f"Perfect sheets in enumeration: free {free_choices}, with one seed Si {seeded_choices}")
print(f"Missing bonds per period a at the two boundaries: {missing_one} and {missing_two}")
print(f"Input: assumed low cost of a missing bond = {missing_bond_cost} eV")
print(f"Rows a cubic domain needs to repay one boundary = {rows:.0f}, width {rows*a*np.sqrt(3)/2:.0f} nm")
for name, value in energy.items():
    print(f"Model bulk energy {name} = {value*1e3:.3f} meV per pair")
print(f"Field f after +++ = {f_cubic*1e3:.2f} meV; cubic preference 2f = {2*f_cubic*1e3:.2f} meV per pair")
print(f"Edge number eps = {eps:.3f}; equilibrium adatoms n_e = {np.exp(-eps):.3e} per site")
for angle, L, S in ((angle_off, L_off, S_off), (angle_on, L_on, S_on)):
    print(f"Miscut {angle} deg: L = {L:.2f} nm, peak S = {S:.4f}, ln S = {np.log(S):.4f}")
    print(f"  critical size = {critical(S):.1f} pairs, barrier = {barrier(S):.1f} kT")
print(f"Nuclei per L x L patch per layer, 3.5 deg: log10 M = {log10M_off:.0f}")
print(f"Nuclei per L x L patch per layer, 0.2 deg, adatom depletion ignored: M = {M_on:.2f}")
theta_c = threshold_angle()
print(f"Threshold M = 1, adatom depletion ignored: miscut = {theta_c:.3f} deg, L = {terrace_width(theta_c):.1f} nm")
print(f"Copy probabilities of six layers, N = {N_on:.1f}: " + ", ".join(f"{p:.3f}" for p in p_on))
print(f"Copy probability of a full 6H period at this N = {np.prod(p_on):.4f}")
print(f"Largest over all N = {period_copy[best]:.4f} at N = {sizes[best]} pairs")
print(f"Further cubic layers, N = {test_pairs}: simulated {run_simulated:.2f}, formula {run_formula:.2f}")
print(f"N for a mean of 100 further cubic layers = {pairs_100_layers:.0f} pairs")
print(f"  radius of that island = {np.sqrt(pairs_100_layers*site_area/np.pi):.2f} nm")
print(f"Untemplated edge width, {film_um:.0f} um film at 3.5 deg = {film_um/np.tan(np.radians(angle_off)):.0f} um")
print(f"Neglected, six-bilayer bunching at 3.5 deg: L = {L_bunch:.1f} nm, S = {1+excess(L_bunch):.3f}")
print(f"  M = {M_bunch:.2e}; nuclei in whole film = {bunch_cm2:.2e} per cm^2")
print(f"Neglected, slow attachment D/k = {attach:.0f} nm at 3.5 deg: peak S = {S_slow:.3f}")
print(f"  barrier then = {barrier(S_slow):.0f} kT")
print(f"Neglected, desorption: 10 percent lower S-1 at 0.2 deg if diffusion length = {desorb:.0f} nm")
print(f"Neglected, step motion: F L^2/D = {F*L_on**2/D:.1e} at 0.2 deg")
for g in (0.9 * gamma, 1.1 * gamma):
    print(f"Step energy {g:.1f} eV/nm instead, n_e shifting with it: threshold miscut = {threshold_angle(g):.3f} deg")
print(f"Fields after +++ and -++ reversed in sign: period copy probability = {p_reversed:.4f}")
print("verified")
```

Printed output:

```
Input: a = 0.308 nm, bilayer height h = 0.252 nm, area per pair = 0.0822 nm^2
Input: T = 1773 K, kT = 0.1528 eV, growth rate = 2.5 um/h
Input: D = 1.0e+08 nm^2/s, step energy = 2.0 eV/nm
Input: J1, J2, J3 = 5.0, -3.0, -0.5 meV per pair
Deposition F = 2.756 bilayers/s
Shortest Si-C bond = 0.1887 nm; orientations first differ at 0.3150 nm
Perfect sheets in enumeration: free 2, with one seed Si 1
Missing bonds per period a at the two boundaries: 1 and 2
Input: assumed low cost of a missing bond = 1.0 eV
Rows a cubic domain needs to repay one boundary = 333, width 89 nm
Model bulk energy 3C = -1.500 meV per pair
Model bulk energy 6H = -3.167 meV per pair
Model bulk energy 4H = -3.000 meV per pair
Model bulk energy 2H = 7.500 meV per pair
Field f after +++ = 1.50 meV; cubic preference 2f = 3.00 meV per pair
Edge number eps = 13.301; equilibrium adatoms n_e = 1.674e-06 per site
Miscut 3.5 deg: L = 4.12 nm, peak S = 1.0349, ln S = 0.0343
  critical size = 37495.7 pairs, barrier = 1287.7 kT
Miscut 0.2 deg: L = 72.19 nm, peak S = 11.7271, ln S = 2.4619
  critical size = 7.3 pairs, barrier = 18.0 kT
Nuclei per L x L patch per layer, 3.5 deg: log10 M = -556
Nuclei per L x L patch per layer, 0.2 deg, adatom depletion ignored: M = 3.76
Threshold M = 1, adatom depletion ignored: miscut = 0.215 deg, L = 67.3 nm
Copy probabilities of six layers, N = 7.3: 0.464, 0.693, 0.559, 0.464, 0.693, 0.559
Copy probability of a full 6H period at this N = 0.0323
Largest over all N = 0.0628 at N = 30 pairs
Further cubic layers, N = 100: simulated 7.11, formula 7.12
N for a mean of 100 further cubic layers = 235 pairs
  radius of that island = 2.48 nm
Untemplated edge width, 10 um film at 3.5 deg = 163 um
Neglected, six-bilayer bunching at 3.5 deg: L = 24.7 nm, S = 2.258
  M = 3.83e-18; nuclei in whole film = 2.49e-02 per cm^2
Neglected, slow attachment D/k = 10 nm at 3.5 deg: peak S = 1.374
  barrier then = 139 kT
Neglected, desorption: 10 percent lower S-1 at 0.2 deg if diffusion length = 31 nm
Neglected, step motion: F L^2/D = 1.4e-04 at 0.2 deg
Step energy 1.8 eV/nm instead, n_e shifting with it: threshold miscut = 0.152 deg
Step energy 2.2 eV/nm instead, n_e shifting with it: threshold miscut = 0.293 deg
Fields after +++ and -++ reversed in sign: period copy probability = 0.0270
verified
```
